# Axial Spin-Orbit Coupling and the Zero-Field Splitting of Triplet Oxygen: verification in Python

```python
# Result under test: in a pi^2 molecule, V = A sum_i lz(i) sz(i) couples the
# Ms=0 component of triplet Sigma-minus to singlet Sigma-plus with strength |A|,
# but not to singlet Delta. Hence D = E(Ms=+-1)-E(Ms=0) = A^2/W at second order.
# A: axial spin-orbit constant; K: effective exchange parameter of
# the pi shell, chosen to give a realistic W and smaller than the bare exchange
# integral of the pi orbitals;
# W = 4K: triplet to singlet Sigma-plus gap. Energies in eV, lengths in angstrom.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import jv

A = 0.02
K = 0.4
field = 0.2
E_trip_pi, E_sing_pi = 8.0, 9.0
bond = 1.2
slater_exponent = 4.3
temperature = 1200.0

sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
spin = [sx, sy, sz]

# Orbital angular momentum in the real basis x, y, z.
ang = np.zeros((3, 3, 3), complex)
for a, b, c in itertools.permutations(range(3)):
    ang[a, b, c] = -1j * np.linalg.det(np.eye(3)[[a, b, c]])


def annihilators(modes):
    """Fermion operators; mode number = 2*orbital + spin (0 up, 1 down)."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    result = []
    for p in range(modes):
        op = np.eye(1)
        for q in range(modes):
            factor = np.diag([1.0, -1.0]) if q < p else np.eye(2)
            op = np.kron(op, lower if q == p else factor)
        result.append(op)
    return result


def one_body(h, ops):
    total = np.zeros(ops[0].shape, complex)
    for p, q in np.argwhere(np.abs(h) > 1e-15):
        total += h[p, q] * ops[p].T @ ops[q]
    return total


def coulomb(ops, exchange, difference):
    """Pi-shell repulsion; difference = Jxx-Jxy, common Jxy set to zero."""
    total = np.zeros(ops[0].shape, complex)
    for p, q, r, s in itertools.product(range(2), repeat=4):
        if p == q == r == s:
            integral = difference
        elif p != q and r != s:
            integral = exchange
        else:
            continue
        for u, v in itertools.product(range(2), repeat=2):
            total += 0.5 * integral * (ops[2*p+u].T @ ops[2*r+v].T
                                       @ ops[2*s+v] @ ops[2*q+u])
    return total


def sector(ops, electrons):
    number = np.diag(sum(c.T @ c for c in ops))
    return np.flatnonzero(np.abs(number - electrons) < 1e-9)


def splitting(hamiltonian):
    e = np.linalg.eigvalsh(hamiltonian)
    return (e[1] + e[2]) / 2 - e[0]


# Two electrons in the pi pair.
ops = annihilators(4)
keep = sector(ops, 2)
block = np.ix_(keep, keep)
lz_pi = ang[2][:2, :2]
H_full = coulomb(ops, K, 2 * K)
Lz_full = one_body(np.kron(lz_pi, np.eye(2)), ops)
assert np.allclose(H_full @ Lz_full, Lz_full @ H_full, atol=1e-12)
H_wrong = coulomb(ops, K, K)
assert np.linalg.norm(H_wrong @ Lz_full - Lz_full @ H_wrong) > 0.1
H0, Lz = H_full[block], Lz_full[block]
S = [one_body(np.kron(np.eye(2), s), ops)[block] for s in spin]
S2 = sum(s @ s for s in S)
V = one_body(np.kron(lz_pi, sz), ops)[block]  # for A = 1

levels, states = np.linalg.eigh(H0)
gap_delta, W = levels[3] - levels[0], levels[5] - levels[0]
assert np.allclose(levels - levels[0], [0, 0, 0, 2*K, 2*K, 4*K], atol=1e-12)
triplet, delta, sigma = states[:, :3], states[:, 3:5], states[:, 5:]
for group, spin_square, lambda_square in ((triplet, 2, 0), (delta, 0, 4),
                                          (sigma, 0, 0)):
    assert np.allclose(S2 @ group, spin_square * group, atol=1e-10)
    assert np.allclose(Lz @ Lz @ group, lambda_square * group, atol=1e-10)

coupling_sigma = A * np.linalg.norm(triplet.conj().T @ V @ sigma)
coupling_delta = A * np.linalg.norm(triplet.conj().T @ V @ delta)
assert abs(coupling_sigma - abs(A)) < 1e-12
assert coupling_delta < 1e-12
assert np.linalg.norm(S[2] @ V @ sigma) < 1e-12
assert np.linalg.norm(triplet.conj().T @ V @ triplet) < 1e-12

# Spin-orbit energies of explicit determinants.
vacuum = np.eye(16)[0]


def create(lam, s):
    return (ops[s].T + 1j * lam * ops[2 + s].T) / np.sqrt(2)


def determinant_energy(first, second):
    vector = (create(*first) @ create(*second) @ vacuum)[keep]
    assert abs(np.linalg.norm(vector) - 1) < 1e-12
    value = np.vdot(vector, A * V @ vector).real
    assert np.linalg.norm(A * V @ vector - value * vector) < 1e-12
    return value


det_a = determinant_energy((1, 0), (-1, 1))
det_b = determinant_energy((1, 1), (-1, 0))
det_parallel = determinant_energy((1, 0), (-1, 0))
det_delta = determinant_energy((1, 0), (1, 1))
assert np.allclose([det_a, det_b, det_parallel, det_delta], [A, -A, 0, 0])

# Exact splitting over weak and strong coupling, then the perturbation series.
for test_A in (-0.3, 0.02, 0.3, 1.0):
    closed = (np.sqrt(W**2 + 4 * test_A**2) - W) / 2
    assert abs(splitting(H0 + test_A * V) - closed) < 1e-11
D_exact = splitting(H0 + A * V)
D_second = A**2 / W
assert abs((D_exact - D_second) / (-A**4 / W**3) - 1) < 1e-3
e_mixed, mixed = np.linalg.eigh(H0 + A * V)
ground = mixed[:, 0]
singlet_weight = np.linalg.norm(sigma.conj().T @ ground)**2
assert abs(singlet_weight / (A / W)**2 - 1) < 1e-3

# Effective spin Hamiltonian, including its common shift.
spin_one_z = np.diag([1.0, 0.0, -1.0])
H_eff = D_second * (spin_one_z @ spin_one_z - 2*np.eye(3)/3)
H_eff -= D_second * np.eye(3) / 3
assert np.allclose(np.sort(np.diag(H_eff)), e_mixed[:3] - levels[0], atol=1e-7)

# Non-axial field: direct coupling remains absent, but indirect mixing appears.
F = one_body(np.kron(np.diag([0.5, -0.5]), np.eye(2)), ops)[block]
e_field, v_field = np.linalg.eigh(H0 + A * V + field * F)
D_field = (e_field[1] + e_field[2]) / 2 - e_field[0]
delta_weight = np.linalg.norm(delta.conj().T @ v_field[:, 0])**2
delta_formula = (A * field / (gap_delta * W - field**2))**2
assert abs(delta_weight / delta_formula - 1) < 3e-3
assert abs(D_field / (A**2 / (W - field**2 / gap_delta)) - 1) < 1e-3
assert np.linalg.norm(delta.conj().T @ ground)**2 < 1e-20

# Transverse spin-orbit coupling: add a filled sigma orbital (four electrons).
ops6 = annihilators(6)
keep6 = sector(ops6, 4)
block6 = np.ix_(keep6, keep6)
pi_sigma_split = E_sing_pi - E_trip_pi
sigma_energy = 2*K - pi_sigma_split/4 - E_trip_pi
H6 = coulomb(ops6, K, 2*K)
H6 += sigma_energy * one_body(np.kron(np.diag([0, 0, 1]), np.eye(2)), ops6)
for s in spin:
    spin_sigma = one_body(np.kron(np.diag([0, 0, 1]), s), ops6)
    spin_pi = one_body(np.kron(np.diag([1, 1, 0]), s), ops6)
    H6 -= pi_sigma_split * spin_sigma @ spin_pi
H6 = H6[block6]
relative = np.linalg.eigvalsh(H6)
relative -= relative[0]
assert np.allclose(relative[6:12], E_trip_pi, atol=1e-10)
assert np.allclose(relative[12:14], E_sing_pi, atol=1e-10)
axial6 = one_body(np.kron(ang[2], sz), ops6)[block6]
full6 = sum(one_body(np.kron(ang[a], spin[a]), ops6) for a in range(3))[block6]


def transverse_change(strength):
    return splitting(H6 + strength*full6) - splitting(H6 + strength*axial6)


# The mean over both signs removes odd orders and isolates second order.
small = 0.004
even_change = (transverse_change(small) + transverse_change(-small)) / 2
transverse_formula = small**2 / 4 * (1/E_trip_pi - 1/E_sing_pi)
assert abs(even_change / transverse_formula - 1) < 0.01
D_transverse = transverse_change(A)
D_transverse_second = A**2 / 4 * (1/E_trip_pi - 1/E_sing_pi)


def dipole_average(shape, points):
    """Mean of (r^2-3z^2)/r^5 for antisymmetric x*shape and y*shape."""
    nodes, weights = np.polynomial.legendre.leggauss(points)
    length, kmax = 3.5, 60.0
    pos, wp = (nodes + 1)*length/2, weights*length/2
    k, wk = (nodes + 1)*kmax/2, weights*kmax/2
    R, z = pos[:, None], pos[None, :]
    density = R**3 * shape(R, z)**2 * wp[:, None] * wp[None, :]
    density /= density.sum()
    cosine = np.cos(np.outer(pos, k))
    n0 = jv(0, np.outer(k, pos)) @ density @ cosine
    n2 = jv(2, np.outer(k, pos)) @ density @ cosine
    kr, kz = k[:, None], k[None, :]
    p2 = (3*kz**2/(kr**2 + kz**2) - 1) / 2
    measure = kr * wk[:, None] * wk[None, :]
    return 4/(3*np.pi) * np.sum(measure * p2 * (n0**2 - n2**2))


# Check the Fourier method by relative-coordinate quadrature for Gaussians.
gauss = 3.0
fourier = dipole_average(lambda R, z: np.exp(-gauss*(R**2 + z**2)), 160)
angular = (quad(lambda u: (1-u*u)*(1-3*u*u), -1, 1)[0]
           / quad(lambda u: 1-u*u, -1, 1)[0])
radial = (quad(lambda r: r*np.exp(-gauss*r*r), 0, np.inf)[0]
          / quad(lambda r: r**4*np.exp(-gauss*r*r), 0, np.inf)[0])
assert abs(fourier / (angular*radial) - 1) < 2e-3


def antibonding(R, z):
    left = np.sqrt(R**2 + (z + bond/2)**2)
    right = np.sqrt(R**2 + (z - bond/2)**2)
    return np.exp(-slater_exponent*left) - np.exp(-slater_exponent*right)


dipole = dipole_average(antibonding, 220)
assert abs(dipole_average(antibonding, 160) - dipole) < 2e-3*abs(dipole)

# Spin factor, from the two-spin matrices with an axial traceless tensor.
H_dip = sum(t*np.kron(s, s) for t, s in zip((-0.5, -0.5, 1.0), spin))
up_up = np.array([1, 0, 0, 0])
t_zero = np.array([0, 1, 1, 0]) / np.sqrt(2)
spin_factor = (up_up @ H_dip @ up_up - t_zero @ H_dip @ t_zero).real
assert abs(spin_factor - 0.75) < 1e-12
hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius") / const.angstrom
D_spin_spin = spin_factor * const.alpha**2 * hartree * bohr**3 * dipole

reduced_mass = 8 * const.atomic_mass
rotation = (const.hbar**2 / (2*reduced_mass*(bohr*0 + bond*const.angstrom)**2)
            / const.e)
kB = const.k / const.e
thermal = kB * temperature
population_zero = 1 / (1 + 2*np.exp(-D_exact/thermal))
mean_singlet = population_zero * singlet_weight

print(f"Input A: {A:.3f} eV")
print(f"Input effective exchange parameter K: {K:.2f} eV")
print(f"Triplet to singlet-Delta gap: {gap_delta:.3f} eV")
print(f"Triplet to singlet-Sigma-plus gap W: {W:.3f} eV")
print(f"V energy, pi+ up pi- down: {det_a:.3f} eV")
print(f"V energy, pi+ down pi- up: {det_b:.3f} eV")
print(f"V energy, parallel-spin determinant: {abs(det_parallel):.3f} eV")
print(f"V energy, Delta determinant: {abs(det_delta):.3f} eV")
print(f"Triplet-Sigma-plus coupling magnitude: {coupling_sigma:.5f} eV")
print(f"Triplet-Delta coupling magnitude: {coupling_delta:.5f} eV")
print(f"Second-order D_SO: {D_second:.6e} eV")
print(f"Two-state exact D_SO: {D_exact:.6e} eV")
print(f"Exact minus second-order D_SO: {D_exact-D_second:.3e} eV")
print(f"Exact D_SO divided by Boltzmann constant: {D_exact/kB:.3f} K")
print(f"Singlet-Sigma-plus weight in Ms=0: {singlet_weight:.4e} (no unit)")
print(f"Non-axial field d: {field:.2f} eV")
print(f"D_SO with non-axial field: {D_field:.4e} eV")
print(f"Delta weight with non-axial field: {delta_weight:.3e} (no unit)")
print(f"Triplet Pi energy: {E_trip_pi:.1f} eV")
print(f"Singlet Pi energy: {E_sing_pi:.1f} eV")
print(f"Transverse second-order D change: {D_transverse_second:.3e} eV")
print(f"Transverse full D change: {D_transverse:.3e} eV")
print(f"Bond length: {bond:.2f} angstrom")
print(f"Slater exponent: {slater_exponent:.2f} angstrom^-1")
print(f"Mean dipolar factor: {dipole:.3f} angstrom^-3")
print(f"Model spin-spin D: {D_spin_spin:.3e} eV")
print(f"Spin-spin D / spin-orbit D: {D_spin_spin/D_exact:.3f} (no unit)")
print(f"Rotational constant, two 16 u atoms: {rotation:.3e} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal:.4f} eV")
print(f"Ms=0 share of triplet minus 1/3, D_SO alone: {population_zero-1/3:.3e} (no unit)")
print(f"Mean singlet-Sigma-plus weight within the triplet: {mean_singlet:.3e} (no unit)")
print("all assertions hold")
```

Output:

```
Input A: 0.020 eV
Input effective exchange parameter K: 0.40 eV
Triplet to singlet-Delta gap: 0.800 eV
Triplet to singlet-Sigma-plus gap W: 1.600 eV
V energy, pi+ up pi- down: 0.020 eV
V energy, pi+ down pi- up: -0.020 eV
V energy, parallel-spin determinant: 0.000 eV
V energy, Delta determinant: 0.000 eV
Triplet-Sigma-plus coupling magnitude: 0.02000 eV
Triplet-Delta coupling magnitude: 0.00000 eV
Second-order D_SO: 2.500000e-04 eV
Two-state exact D_SO: 2.499609e-04 eV
Exact minus second-order D_SO: -3.905e-08 eV
Exact D_SO divided by Boltzmann constant: 2.901 K
Singlet-Sigma-plus weight in Ms=0: 1.5618e-04 (no unit)
Non-axial field d: 0.20 eV
D_SO with non-axial field: 2.5802e-04 eV
Delta weight with non-axial field: 1.039e-05 (no unit)
Triplet Pi energy: 8.0 eV
Singlet Pi energy: 9.0 eV
Transverse second-order D change: 1.389e-06 eV
Transverse full D change: 7.055e-07 eV
Bond length: 1.20 angstrom
Slater exponent: 4.30 angstrom^-1
Mean dipolar factor: 1.172 angstrom^-3
Model spin-spin D: 1.888e-04 eV
Spin-spin D / spin-orbit D: 0.755 (no unit)
Rotational constant, two 16 u atoms: 1.814e-04 eV
Temperature: 1200 K
Thermal energy: 0.1034 eV
Ms=0 share of triplet minus 1/3, D_SO alone: 5.374e-04 (no unit)
Mean singlet-Sigma-plus weight within the triplet: 5.214e-05 (no unit)
all assertions hold
```
